**Ridge height of a selectively grown stripe with stationary {111} facets**

A stripe of width *w* on (001), bounded by stationary {111} facets at the angle θ to the substrate, closes at the height *H* = (*w*/2) tan θ = *w*/√2. Here *R* is the growth rate of the flat top and *v* that of a facet along its normal. The program asserts the top width and the final height against linear optimization over half-planes built from Miller indices. In the same way it tests the closing height for creeping facets, the later rise of the ridge, and the widening of the top when *v* is too large. It integrates the growth equation for a constant supply of material and compares the time at which 1% of the width is left with the formula. It also grows the ridge atom by atom on a diamond lattice with a two-bond sticking rule, and asserts that two attachment orders give the same shape and that its height, facet angle and area agree with the continuum results within stated tolerances. For *w* = 100 nm the output shows a height of 70.71 nm from the formula and from the optimization, and 70.50 nm from the atomic model with a lattice constant of 0.5 nm. With *v*/*R* = 0.01 the stripe closes at 71.96 nm and the ridge then keeps rising.

## Check in Python

```python
"""Selective epitaxy: a stripe closing into a ridge between {111} facets.

Result under test: a window of width w on (001), bounded by stationary {111}
facets that start at its edges, closes at the height H = (w/2) tan(theta)
= w/sqrt(2), where theta is the angle between (111) and (001).
Symbols: R = growth rate of the flat (001) top, v = growth rate of a facet
along its normal, b = width of the flat top, h = height above the window.
Independent roads: linear optimization over half-planes made from Miller
indices, integration of the growth equation, and atom-by-atom growth on a
diamond lattice where an atom needs at least two bonds in order to stick.
"""
import random
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, linprog

w = 100.0        # window width, nm
R = 10.0         # growth rate of the top, nm/min
a = 0.5          # lattice constant of the atomic model, nm

# Derived formulas
theta = np.arccos(1 / np.sqrt(3))
H = 0.5 * w * np.tan(theta)


def top_width(h):
    return w - 2 * h / np.tan(theta)


def closing_height(v):
    return H / (1 - v / (R * np.cos(theta)))


# Crystal as an intersection of half-planes, straight from Miller indices
across = np.array([1, 1, 0]) / np.sqrt(2)
up = np.array([0, 0, 1])
planes = []
for miller in ([1, 1, 1], [-1, -1, 1]):
    normal = np.array(miller) / np.linalg.norm(miller)
    planes.append([normal @ across, normal @ up])
planes = np.array(planes)
feet = np.array([[w / 2, 0.0], [-w / 2, 0.0]])
offsets = np.sum(planes * feet, axis=1)
edge = np.cross([0, 0, 1], [1, 1, 1])
assert np.allclose(np.cross(edge, [1, -1, 0]), 0)


def optimum(cost, shift, y_bounds):
    res = linprog(cost, A_ub=planes, b_ub=offsets + shift,
                  bounds=[(None, None), y_bounds])
    assert res.success
    return res.fun


def width_by_planes(h, shift=0.0):
    return -optimum([-1, 0], shift, (h, h)) - optimum([1, 0], shift, (h, h))


def apex_by_planes(shift=0.0):
    return -optimum([0, -1], shift, (0, None))


heights = [20.0, 40.0, 60.0]
for h in heights:
    assert abs(width_by_planes(h) - top_width(h)) < 1e-6
apex = apex_by_planes()
assert abs(apex - H) < 1e-6
assert abs(H - w / np.sqrt(2)) < 1e-9
assert round(apex) == 71

# Facets that creep: find the moment when the top reaches the facet apex
creep = {}
for ratio in (0.01, 0.10):
    v = ratio * R
    t_close = brentq(lambda t: apex_by_planes(v * t) - R * t, 0, 60)
    creep[ratio] = R * t_close
    assert abs(creep[ratio] - closing_height(v)) < 1e-5
v_slow = 0.01 * R
rise = apex_by_planes(v_slow * 11) - apex_by_planes(v_slow * 10)
assert abs(rise - v_slow / np.cos(theta)) < 1e-6
# Above the critical facet rate the top widens instead of closing
v_fast, t_test = 0.6 * R, 5.0
wide = width_by_planes(R * t_test, v_fast * t_test)
law = w - 2 * t_test * (R * np.cos(theta) - v_fast) / np.sin(theta)
assert wide > w and abs(wide - law) < 1e-6

# Constant supply of material per stripe: the top speeds up as it narrows.
# Stop at 1 percent of the width, because the rate diverges at closure.
slope = -planes[0, 0] / planes[0, 1]      # dh/dx of the right-hand facet


def remaining(t, y):
    return w + 2 * y[0] / slope - 0.01 * w


remaining.terminal = True
run = solve_ivp(lambda t, y: [R * w / (w + 2 * y[0] / slope)], (0, 20),
                [0.0], events=remaining, rtol=1e-9, atol=1e-9)
t_supply = run.t_events[0][0]
assert abs(t_supply - H / (2 * R) * (1 - 0.01**2)) < 1e-5

# Atom-by-atom growth. Integer coordinates in units of a/4:
# p = x + y (across the stripe), q = x - y (along it, periodic), z (up).
BONDS_EVEN = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
BONDS = [[(s * (x + y), s * (x - y), s * z) for x, y, z in BONDS_EVEN]
         for s in (1, -1)]
PERIOD = 12
p_to_nm = a / 4 / np.sqrt(2)
rows = round(w / (4 * p_to_nm))


def grow(random_order):
    rng = random.Random(1)
    bonds, grown = {}, set()
    ready = []

    def offer_bonds(atom):
        p, q, z = atom
        for dp, dq, dz in BONDS[z % 2]:
            if z + dz > 0:                # nothing grows below the window
                site = (p + dp, (q + dq) % PERIOD, z + dz)
                bonds[site] = bonds.get(site, 0) + 1
                if bonds[site] == 2:
                    ready.append(site)

    for row in range(rows):
        for q in range(0, PERIOD, 4):
            offer_bonds((4 * row, q, 0))
    while ready:
        if random_order:
            i = rng.randrange(len(ready))
            ready[i], ready[-1] = ready[-1], ready[i]
        atom = ready.pop()
        grown.add(atom)
        offer_bonds(atom)
    open_sites = [n for s, n in bonds.items() if s not in grown]
    return grown, max(open_sites)


grown, most_bonds_left = grow(True)
grown_other, _ = grow(False)
assert grown == grown_other               # shape independent of the order
assert most_bonds_left == 1               # facet sites offer one bond only
atoms = np.array(list(grown))
layers = np.arange(1, atoms[:, 2].max() + 1)
right_edge = np.full(len(layers), -10**6)
np.maximum.at(right_edge, atoms[:, 2] - 1, atoms[:, 0])
lattice_height = layers[-1] * a / 4
recession = np.polyfit(layers * a / 4, right_edge * p_to_nm, 1)[0]
lattice_angle = np.degrees(np.arctan(-1 / recession))
lattice_area = len(atoms) * a**3 / 8 / (PERIOD * p_to_nm)
assert abs(lattice_height - H) < a        # discreteness: one lattice constant
assert abs(lattice_angle - np.degrees(theta)) < 0.1
assert abs(lattice_area / (w * H / 2) - 1) < 0.01   # edge rows: order 1/rows

print(f"window width w: {w:.0f} nm")
print(f"growth rate of the top R: {R:.0f} nm/min")
print(f"facet angle theta: {np.degrees(theta):.2f} degrees")
print(f"tan(theta): {np.tan(theta):.4f}")
print(f"cos(theta): {np.cos(theta):.4f}")
for h in heights:
    print(f"top width at height {h:.0f} nm: {top_width(h):.1f} nm")
print(f"final height H, formula: {H:.2f} nm")
print(f"final height, half-plane optimization: {apex:.2f} nm")
rounded = 0.5 * w * np.tan(np.radians(54.7))
print(f"height with the angle rounded to 54.7 degrees: {rounded:.2f} nm")
print(f"cross-section area w*H/2: {w * H / 2:.0f} nm^2")
print(f"closure time, constant top rate: {H / R:.2f} min")
print(f"closure time, constant supply: {H / (2 * R):.2f} min")
print(f"integrated time to 1% of the width, constant supply: {t_supply:.3f} min")
for ratio, height in creep.items():
    print(f"closing height for v/R = {ratio:.2f}: {height:.2f} nm")
print(f"ridge rise after closure for v/R = 0.01: {rise:.3f} nm/min")
print(f"critical ratio v/R for closure: {np.cos(theta):.3f}")
print(f"top width after {t_test:.0f} min for v/R = 0.60: {wide:.1f} nm")
print(f"atomic model, lattice constant: {a:.1f} nm")
print(f"atomic model, atom rows across the window: {rows}")
print(f"atomic model, atoms attached: {len(atoms)}")
print(f"atomic model, most bonds at any open site: {most_bonds_left}")
print(f"atomic model, final height: {lattice_height:.2f} nm")
print(f"atomic model, facet angle: {lattice_angle:.2f} degrees")
print(f"atomic model, cross-section area: {lattice_area:.0f} nm^2")
print("success")
```

Running it gives:

```
window width w: 100 nm
growth rate of the top R: 10 nm/min
facet angle theta: 54.74 degrees
tan(theta): 1.4142
cos(theta): 0.5774
top width at height 20 nm: 71.7 nm
top width at height 40 nm: 43.4 nm
top width at height 60 nm: 15.1 nm
final height H, formula: 70.71 nm
final height, half-plane optimization: 70.71 nm
height with the angle rounded to 54.7 degrees: 70.62 nm
cross-section area w*H/2: 3536 nm^2
closure time, constant top rate: 7.07 min
closure time, constant supply: 3.54 min
integrated time to 1% of the width, constant supply: 3.535 min
closing height for v/R = 0.01: 71.96 nm
closing height for v/R = 0.10: 85.52 nm
ridge rise after closure for v/R = 0.01: 0.173 nm/min
critical ratio v/R for closure: 0.577
top width after 5 min for v/R = 0.60: 102.8 nm
atomic model, lattice constant: 0.5 nm
atomic model, atom rows across the window: 283
atomic model, atoms attached: 239418
atomic model, most bonds at any open site: 1
atomic model, final height: 70.50 nm
atomic model, facet angle: 54.74 degrees
atomic model, cross-section area: 3527 nm^2
success
```
